**Channel-cracking threshold of a tensile film**

The program examines $h_c=\Gamma E'/(Z\sigma^2)$, where $h_c$ is the critical film thickness, $\Gamma$ the fracture energy per crack area, $E'$ the film's plane-strain modulus, $\sigma$ the film stress and $Z$ a dimensionless release coefficient. It asserts that the dislocation field satisfies equilibrium, compatibility and the free-surface conditions at several exact rational points. A singular integral equation gives $Z=1.976$ for equal isotropic solids, and finite-element energy differences are required to agree within 1.5%. Further assertions compare the opening work with the loss of total stress energy, the release at two film thicknesses, and the cubic moduli with a rotated stiffness tensor. For rough GaAs-on-silicon inputs the output gives $h_c=1.93$ µm with the equal-solid coefficient and 2.29 µm with cubic elasticity and the silicon substrate included. It also sizes substrate penetration, wafer bending, residual growth strain, high-temperature relaxation and cold use. Of these, the assumed plastic relaxation above 700 K changes the thickness most, raising it to 4.70 µm.

## Numerical verification

```python
"""Channel cracking of a tensile film on a thick substrate.

Result under test: h_c = Gamma * Ep / (Z * sigma**2), from
G = Z * sigma**2 * h / Ep = Gamma for a long channel crack.
h: film thickness; sigma: equibiaxial film stress; Gamma: energy per crack area
(both new faces together); Ep: plane-strain modulus of the film across the crack;
Z: number fixed by elastic contrast and crack geometry (equal isotropic solids:
found here from an integral equation and, independently, from finite elements).
Axes: x across the crack, y along the channel, z normal to the film.
In the dislocation calculation x is depth below the free surface instead.
"""
import numpy as np
import sympy as sp
from scipy.interpolate import CubicSpline
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


# ---------- opening dislocation below a free surface ----------
def kernel(x, t):
    """Normal stress on the crack line, in units of Ep*b/(4*pi)."""
    return 1/(x-t) - 1/(x+t) + 2*t/(x+t)**2 - 4*x*t/(x+t)**3


def check_dislocation_field():
    x, y, t = sp.symbols("x y t", real=True)

    def full_plane(xi):
        r4 = (xi**2 + y**2)**2
        return (xi*(xi**2-y**2)/r4, xi*(xi**2+3*y**2)/r4,
                y*(xi**2-y**2)/r4)

    source, image = full_plane(x-t), full_plane(x+t)
    H = 2*t*((x+t)**2-y**2)/((x+t)**2+y**2)**2
    correction = (H-x*sp.diff(H, x), H+x*sp.diff(H, x), -x*sp.diff(H, y))
    sxx, syy, sxy = [a-b+c for a, b, c in zip(source, image, correction)]
    trace = sxx + syy
    zero_everywhere = [sp.diff(sxx, x)+sp.diff(sxy, y),
                       sp.diff(sxy, x)+sp.diff(syy, y),
                       sp.diff(trace, x, 2)+sp.diff(trace, y, 2)]
    points = [(sp.Rational(2, 3), sp.Rational(5, 7), sp.Rational(3, 2)),
              (sp.Rational(7, 4), sp.Rational(-2, 5), sp.Rational(4, 5)),
              (sp.Rational(1, 5), sp.Rational(9, 4), sp.Rational(6, 5))]
    for px, py, pt in points:
        place = {x: px, y: py, t: pt}
        assert all(e.subs(place) == 0 for e in zero_everywhere)
        surface = {x: 0, y: py, t: pt}
        assert sxx.subs(surface) == 0 and sxy.subs(surface) == 0
        assert syy.subs({x: px, y: 0, t: pt}) == kernel(px, pt)


check_dislocation_field()


# ---------- edge crack of unit depth, sigma = Ep = 1 ----------
def edge_crack(n, loaded=1.0):
    """Return angles, regular density, released work and tip factor F."""
    k = np.arange(1, n+1)
    phi = (2*k-1)*np.pi/(2*n+1)
    s, r = np.cos(phi), np.cos(2*k*np.pi/(2*n+1))
    weight = np.pi*(1+s)/(2*n+1)
    t, x = (1+s)/2, (1+r)/2
    density = np.linalg.solve(kernel(x[:, None], t[None, :])*weight,
                              -4*np.pi*(x < loaded))
    work = 0.5*np.sum(weight*density*np.minimum(t, loaded))
    tip = np.polyfit((1-s[:5])/(1-s[4]), density[:5], 4)[-1]
    return phi, density, work, tip*np.sqrt(2)/4


phi, density, Z, F = edge_crack(400)
Z_coarse = edge_crack(200)[2]
assert abs(Z/Z_coarse-1) < 1e-3
# Opening work and the depth average of the tip release must agree.
assert abs(np.pi*F**2/2/Z-1) < 2e-3

# Film-only loading of a crack that enters an equal elastic substrate.
mass = density*(1+np.cos(phi))/2
opening_spline = CubicSpline(phi, mass)
moment_spline = CubicSpline(phi, mass*(1+np.cos(phi))/2)
K_uniform = F*np.sqrt(np.pi)


def film_loaded_release(depth_ratio):
    """Two-dimensional tip release / (sigma**2*h/Ep), total depth/h >= 1."""
    c = 1/depth_ratio
    angle = np.arccos(np.clip(2*c-1, -1, 1))
    opening = opening_spline.integrate(0, angle)
    moment = moment_spline.integrate(angle, np.pi)
    K = (c*opening+2*moment)/(2*K_uniform)
    return K**2/c


u = np.linspace(0, 1.5, 1201)
depths = 1+u**2
tip_release = np.array([film_loaded_release(a) for a in depths])
integrand = tip_release*2*u
work_depth = Z+np.r_[0, np.cumsum((integrand[1:]+integrand[:-1])*np.diff(u)/2)]
direct_work = edge_crack(800, 1/1.5)[2]*1.5**2
assert abs(np.interp(1.5, depths, work_depth)/direct_work-1) < 0.01


def penetration(toughness_ratio):
    """Threshold relative to an uncracked substrate, and total depth/h."""
    factor = (1+toughness_ratio*(depths-1))*Z/work_depth
    i = np.argmin(factor)
    return factor[i], depths[i]


# ---------- elasticity by rotation of the cubic tensor ----------
def stiffness(c11, c12, c44):
    """Rotate by 45 degrees about z; order of components xx, zz, yy, xz."""
    I = np.eye(3)
    C = (c12*np.einsum("ij,kl->ijkl", I, I)
         + c44*(np.einsum("ik,jl->ijkl", I, I)+np.einsum("il,jk->ijkl", I, I))
         + (c11-c12-2*c44)*np.einsum("in,jn,kn,ln->ijkl", I, I, I, I))
    q = 1/np.sqrt(2)
    R = np.array([[q, q, 0], [q, -q, 0], [0, 0, 1]])
    C = np.einsum("ai,bj,ck,dl,ijkl->abcd", R, R, R, R, C, optimize=True)
    pairs = [(0, 0), (2, 2), (1, 1), (0, 2)]
    return np.array([[C[i+j] for j in pairs] for i in pairs])


def plane_modulus(C):
    return 1/np.linalg.solve(C[:2, :2], [1, 0])[0]


def biaxial_modulus(C):
    normal_strain = -(C[1, 0]+C[1, 2])/C[1, 1]
    return (C @ np.array([1, normal_strain, 1, 0]))[0]


def isotropic(E, nu):
    mu, lam = E/(2*(1+nu)), E*nu/((1+nu)*(1-2*nu))
    return stiffness(lam+2*mu, lam, mu)


# ---------- finite elements: uncracked and cracked energies ----------
def graded(length, first=0.004, ratio=1.12):
    steps = [first]
    while sum(steps) < length:
        steps.append(steps[-1]*ratio)
    lines = np.r_[0, np.cumsum(steps)]
    return lines*length/lines[-1]


def finite_elements(Cf, Cs, h=1.0, size=60.0):
    """Released work for sigma=1: from opening and from total stress energy."""
    xs = graded(size)
    zs = np.r_[h-graded(h)[::-1], h+graded(size-h)[1:]]
    nx, nz = len(xs), len(zs)
    ids = np.arange(nx*nz).reshape(nx, nz)
    nodes = np.stack([ids[:-1, :-1], ids[1:, :-1], ids[1:, 1:],
                      ids[:-1, 1:]], axis=-1).reshape(-1, 4)
    dx = np.repeat(np.diff(xs), nz-1)
    dz = np.tile(np.diff(zs), nx-1)
    film = np.tile((zs[1:]+zs[:-1])/2 < h, nx-1)
    C = np.where(film[:, None, None], Cf, Cs)
    initial = film[:, None]*np.array([1.0, 0.0, 1.0, 0.0])
    dof = np.stack([2*nodes, 2*nodes+1], axis=-1).reshape(-1, 8)
    ke, fe, Bs = np.zeros((len(nodes), 8, 8)), np.zeros((len(nodes), 8)), []
    sx, sz = np.array([-1, 1, 1, -1]), np.array([-1, -1, 1, 1])
    g = 1/np.sqrt(3)
    area = dx*dz/4
    for a in (-g, g):
        for b in (-g, g):
            Nx = (sx*(1+b*sz)/4)[None, :]*2/dx[:, None]
            Nz = (sz*(1+a*sx)/4)[None, :]*2/dz[:, None]
            B = np.zeros((len(nodes), 4, 8))
            B[:, 0, 0::2], B[:, 1, 1::2] = Nx, Nz
            B[:, 3, 0::2], B[:, 3, 1::2] = Nz, Nx
            BT = B.transpose(0, 2, 1)
            ke += (BT @ C @ B)*area[:, None, None]
            fe -= (BT @ initial[:, :, None])[:, :, 0]*area[:, None]
            Bs.append(B)
    total = 2*nx*nz
    K = coo_matrix((ke.ravel(), (np.repeat(dof, 8, axis=1).ravel(),
                                np.tile(dof, (1, 8)).ravel())),
                   shape=(total, total)).tocsr()
    force = np.bincount(dof.ravel(), weights=fe.ravel(), minlength=total)
    fixed = np.r_[2*ids[0, zs >= h-1e-10], 2*ids[-1], 2*ids[:, -1]+1]
    free = np.setdiff1d(np.arange(total), fixed)
    disp = np.zeros(total)
    disp[free] = spsolve(K[free][:, free].tocsc(), force[free])
    face = zs <= h+1e-10
    ux = disp[2*ids[0, face]]
    work_opening = np.sum((ux[1:]+ux[:-1])*np.diff(zs[face])/2)
    S = np.where(film[:, None, None], np.linalg.inv(Cf), np.linalg.inv(Cs))
    drop = 0.0
    for B in Bs:
        strain = (B @ disp[dof][:, :, None])[:, :, 0]
        stress = initial+(C @ strain[:, :, None])[:, :, 0]
        before = np.einsum("ei,eij,ej->e", initial, S, initial)
        after = np.einsum("ei,eij,ej->e", stress, S, stress)
        drop += np.sum((before-after)*area)/2
    return work_opening, 2*drop


Z_fem = []
for poisson in (0.25, 0.35):
    Ci = isotropic(100.0, poisson)
    opening_work, energy_drop = finite_elements(Ci, Ci)
    assert abs(opening_work/energy_drop-1) < 1e-6
    Z_fem.append(energy_drop*plane_modulus(Ci))
    assert abs(Z_fem[-1]/Z-1) < 0.015  # finite mesh and finite block

# ---------- GaAs on (001) Si: rough typical inputs ----------
gaas = (119.0, 54.0, 59.0)       # GPa
silicon = (166.0, 64.0, 80.0)    # GPa
gamma_film, gamma_sub = 1.7, 3.0 # J/m2
delta_alpha = 3.0e-6             # 1/K, mean over cooling
T_growth, T_room = 925.0, 300.0  # K
wafer = 500e-6                   # m
Cf, Cs = stiffness(*gaas), stiffness(*silicon)
Ep, M = plane_modulus(Cf), biaxial_modulus(Cf)
Ep_sub, M_sub = plane_modulus(Cs), biaxial_modulus(Cs)
for C, (c11, c12, c44) in ((Cf, gaas), (Cs, silicon)):
    assert np.isclose(plane_modulus(C), (c11+c12+2*c44)/2-c12**2/c11)
    assert np.isclose(biaxial_modulus(C), c11+c12-2*c12**2/c11)

strain = delta_alpha*(T_growth-T_room)
sigma = M*1e9*strain


def critical_thickness(stress, factor=Z):
    return gamma_film*Ep*1e9/(factor*stress**2)


h_c = critical_thickness(sigma)
scratch = gamma_film*Ep*1e9/(np.pi*F**2*sigma**2)
assert abs(scratch/(h_c/2)-1) < 3e-3
thick = 4e-6
T_crack = T_growth-(T_growth-T_room)*np.sqrt(h_c/thick)

work_real, energy_real = finite_elements(Cf, Cs)
work_double, energy_double = finite_elements(Cf, Cs, h=2.0)
assert abs(work_real/energy_real-1) < 1e-6
thickness_power = np.log2(energy_double/energy_real)-1
assert abs(thickness_power-1) < 0.015
Z_cubic = finite_elements(Cf, Cf)[1]*Ep
Z_real = energy_real*Ep
h_real = critical_thickness(sigma, Z_real)

pen_factor, pen_depth = penetration(gamma_sub/gamma_film)
equal_factor, equal_depth = penetration(1.0)
assert pen_depth > 1 and pen_factor < 1
assert penetration(2.2)[1] == 1.0


def bending_stress_ratio(hf, hs):
    """Mean film stress of a free bilayer divided by the clamped value."""
    zf = (hs+hf)/2
    A = M*hf+M_sub*hs
    B = M*hf*zf
    D = M*(hf*zf**2+hf**3/12)+M_sub*hs**3/12
    e0, curvature = np.linalg.solve([[A, B], [B, D]], [-M*hf, -M*hf*zf])
    return 1+e0+curvature*zf


bend = bending_stress_ratio(h_c, wafer)
um = 1e6
print("INTEGRAL EQUATION, EQUAL ISOTROPIC SOLIDS")
print(f"Edge-crack factor F = {F:.4f} (dimensionless)")
print(f"Tip release coefficient pi F^2 = {np.pi*F**2:.3f} (dimensionless)")
print(f"Channel coefficient Z from opening = {Z:.4f} (dimensionless)")
print(f"Z from half the tip coefficient = {np.pi*F**2/2:.4f} (dimensionless)")
print(f"Finite-element Z, Poisson ratio 0.25 = {Z_fem[0]:.3f} (dimensionless)")
print(f"Finite-element Z, Poisson ratio 0.35 = {Z_fem[1]:.3f} (dimensionless)")
print(f"Finite-element power of h in G = {thickness_power:.3f} (dimensionless)")
print("GaAs ON (001) Si, ROUGH TYPICAL INPUTS")
print("GaAs C11, C12, C44 = " + ", ".join(f"{c:.0f}" for c in gaas) + " GPa")
print("Si C11, C12, C44 = " + ", ".join(f"{c:.0f}" for c in silicon) + " GPa")
print(f"Film fracture energy = {gamma_film:.1f} J/m2")
print(f"Substrate fracture energy = {gamma_sub:.1f} J/m2")
print(f"Mean expansion difference = {delta_alpha*1e6:.1f} x 10^-6 /K")
print(f"Growth temperature = {T_growth:.0f} K")
print(f"Room temperature = {T_room:.0f} K")
print(f"Temperature drop = {T_growth-T_room:.0f} K")
print(f"Wafer thickness = {wafer*um:.0f} um")
print(f"GaAs biaxial modulus M = {M:.1f} GPa")
print(f"GaAs plane-strain modulus Ep = {Ep:.1f} GPa")
print(f"Si plane-strain modulus = {Ep_sub:.1f} GPa")
print(f"Thermal mismatch strain = {strain*100:.4f} %")
print(f"Film stress = {sigma/1e6:.1f} MPa")
print(f"Critical thickness, equal-solid Z = {h_c*um:.2f} um")
print(f"Long scratch depth that starts to deepen = {scratch*um:.2f} um")
print(f"Thicker film considered = {thick*um:.1f} um")
print(f"Its threshold temperature on cooling = {T_crack:.0f} K")
print("SIZES OF NEGLECTED EFFECTS")
print(f"Finite-element Z, cubic GaAs on GaAs = {Z_cubic:.3f} (dimensionless)")
print(f"Finite-element Z, cubic GaAs on Si = {Z_real:.3f} (dimensionless)")
print(f"Critical thickness with GaAs-on-Si Z = {h_real*um:.2f} um")
print(f"Change from equal-solid thickness = {(h_real/h_c-1)*100:.1f} %")
print(f"Penetration: threshold change = {(pen_factor-1)*100:.3f} %")
print(f"Penetration: total crack depth / h = {pen_depth:.4f} (dimensionless)")
print(f"Equal toughness: threshold change = {(equal_factor-1)*100:.2f} %")
print(f"Equal toughness: total crack depth / h = {equal_depth:.3f} (dimensionless)")
print(f"Wafer bending: mean film stress change = {(bend-1)*100:.2f} %")
print(f"Wafer bending: thickness change = {(bend**-2-1)*100:.2f} %")
for change in (-0.10, 0.10):
    value = critical_thickness(sigma*(1+change))*um
    print(f"Thickness, expansion difference {change*100:+.0f} % = {value:.2f} um")
residual = 1e-4
value = critical_thickness(M*1e9*(strain-residual))*um
print(f"Assumed residual compressive growth strain = {residual*100:.2f} %")
print(f"Thickness with that residual strain = {value:.2f} um")
T_freeze, T_cold = 700.0, 77.0
value = critical_thickness(M*1e9*delta_alpha*(T_freeze-T_room))*um
print(f"Assumed end of plastic relaxation = {T_freeze:.0f} K")
print(f"Thickness if stress builds only below it = {value:.2f} um")
value = critical_thickness(M*1e9*delta_alpha*(T_growth-T_cold))*um
print(f"Cold-use temperature = {T_cold:.0f} K")
print(f"Thickness at cold use, constant expansion difference = {value:.2f} um")
print("checks complete")
```

Printed output:

```
INTEGRAL EQUATION, EQUAL ISOTROPIC SOLIDS
Edge-crack factor F = 1.1215 (dimensionless)
Tip release coefficient pi F^2 = 3.952 (dimensionless)
Channel coefficient Z from opening = 1.9758 (dimensionless)
Z from half the tip coefficient = 1.9758 (dimensionless)
Finite-element Z, Poisson ratio 0.25 = 1.968 (dimensionless)
Finite-element Z, Poisson ratio 0.35 = 1.967 (dimensionless)
Finite-element power of h in G = 1.000 (dimensionless)
GaAs ON (001) Si, ROUGH TYPICAL INPUTS
GaAs C11, C12, C44 = 119, 54, 59 GPa
Si C11, C12, C44 = 166, 64, 80 GPa
Film fracture energy = 1.7 J/m2
Substrate fracture energy = 3.0 J/m2
Mean expansion difference = 3.0 x 10^-6 /K
Growth temperature = 925 K
Room temperature = 300 K
Temperature drop = 625 K
Wafer thickness = 500 um
GaAs biaxial modulus M = 124.0 GPa
GaAs plane-strain modulus Ep = 121.0 GPa
Si plane-strain modulus = 170.3 GPa
Thermal mismatch strain = 0.1875 %
Film stress = 232.5 MPa
Critical thickness, equal-solid Z = 1.93 um
Long scratch depth that starts to deepen = 0.96 um
Thicker film considered = 4.0 um
Its threshold temperature on cooling = 491 K
SIZES OF NEGLECTED EFFECTS
Finite-element Z, cubic GaAs on GaAs = 1.870 (dimensionless)
Finite-element Z, cubic GaAs on Si = 1.665 (dimensionless)
Critical thickness with GaAs-on-Si Z = 2.29 um
Change from equal-solid thickness = 18.7 %
Penetration: threshold change = -0.047 %
Penetration: total crack depth / h = 1.0062 (dimensionless)
Equal toughness: threshold change = -4.78 %
Equal toughness: total crack depth / h = 1.200 (dimensionless)
Wafer bending: mean film stress change = -1.05 %
Wafer bending: thickness change = 2.14 %
Thickness, expansion difference -10 % = 2.38 um
Thickness, expansion difference +10 % = 1.59 um
Assumed residual compressive growth strain = 0.01 %
Thickness with that residual strain = 2.15 um
Assumed end of plastic relaxation = 700 K
Thickness if stress builds only below it = 4.70 um
Cold-use temperature = 77 K
Thickness at cold use, constant expansion difference = 1.05 um
checks complete
```
